# Critical radius of an axially polarized ferroelectric wire: a program that tests the result

```python
"""Critical radius of an axially polarized ferroelectric wire.
Energy per length: integral of -(A/2)P^2 + (B/4)P^4 + (g/2)|grad P|^2,
with P = 0 on the surface r = R.  Result under test:
    Rc = j*sqrt(g/A),  j = first zero of the Bessel function J0.
A = alpha0*(T0-T): quadratic coefficient, B: quartic coefficient,
g: gradient coefficient, P: polarization along the axis.  SI units inside.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import j0, j1, i0e, k0e


def radial_operator(R, n=500, lam=0.0, m=0):
    """Finite-volume -Laplacian on a disc, angular number m,
    wall condition P = -lam*dP/dr.  Returns r, lower, diagonal, upper."""
    h = R / n
    r = (np.arange(n) + 0.5) * h
    inner = np.arange(n) * h
    outer = inner + h
    lower = -inner / (r * h**2)
    upper = -outer / (r * h**2)
    diag = (inner + outer) / (r * h**2)
    diag[-1] = (inner[-1] / h + R / (h / 2 + lam)) / (r[-1] * h)
    return r, lower, diag + m**2 / r**2, upper


def lowest_eigenvalue(lower, diag, upper):
    off = -np.sqrt(upper[:-1] * lower[1:])
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def disc_eigenvalue(R, lam=0.0, m=0):
    return lowest_eigenvalue(*radial_operator(R, lam=lam, m=m)[1:])


def wire_profile(R, A, B, g):
    """Newton solution of -g Lap P - A P + B P^3 = 0, from the bulk value."""
    r, lower, diag, upper = radial_operator(R)
    bulk = np.sqrt(A / B)
    P = np.full(r.size, bulk)
    for _ in range(100):
        LP = diag * P
        LP[1:] += lower[1:] * P[:-1]
        LP[:-1] += upper[:-1] * P[1:]
        residual = g * LP - A * P + B * P**3
        bands = np.zeros((3, r.size))
        bands[0, 1:] = g * upper[:-1]
        bands[1] = g * diag - A + 3 * B * P**2
        bands[2, :-1] = g * lower[1:]
        step = solve_banded((1, 1), bands, residual)
        P = P - step
        if np.max(np.abs(step)) < 1e-12 * bulk:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    return r, P


def j0_series(x):
    return sum((-x * x / 4)**k / factorial(k)**2 for k in range(25))


# Rough parameters in the regime of lithium tantalate
T0, T, T_room = 900.0, 880.0, 300.0
curie = 1.5e5                 # K
B = 2.0e9                     # J m^5/C^4
g = 4.0e-11                   # J m^3/C^2
R_wire = 8e-9                 # m
cell = 0.5e-9                 # m, rough lattice spacing
lam = 0.5e-9                  # m, extrapolation length
tau = 1.0                     # N/m, surface stress
Q_sum = 0.01                  # m^4/C^2, Q33 + Q31
eps_r = 30.0                  # background relative permittivity
alpha0 = 1 / (const.epsilon_0 * curie)
A = alpha0 * (T0 - T)
A_room = alpha0 * (T0 - T_room)
xi = np.sqrt(g / A)
P_bulk = np.sqrt(A / B)

# First zero from the power series, against the discretized disc
j = brentq(j0_series, 2.0, 3.0, xtol=1e-14)
Rc = j * xi
disc0 = np.sqrt(disc_eigenvalue(1.0))
disc1 = np.sqrt(disc_eigenvalue(1.0, m=1))
assert abs(disc0 / j - 1) < 1e-4      # second-order grid error
assert disc1 > 1.5 * disc0            # angular mode orders later

# Positivity identity for a profile without axial symmetry
x_gl, w_gl = np.polynomial.legendre.leggauss(80)
x = (x_gl + 1) / 2
w = w_gl / 2
theta = np.arange(32) * 2 * np.pi / 32
rr, tt = np.meshgrid(x, theta, indexing='ij')
area = (w * x)[:, None] * (2 * np.pi / 32)


def trial(r, t):
    return (1 - r**2) * (1 + 0.4 * r * np.cos(t) + 0.7 * r**2 * np.sin(2 * t))


def ratio(r, t):
    return trial(r, t) / j0(j * r)


def grad_squared(f):
    d = 1e-5
    f_r = (f(rr + d, tt) - f(rr - d, tt)) / (2 * d)
    f_t = (f(rr, tt + d) - f(rr, tt - d)) / (2 * d)
    return f_r**2 + (f_t / rr)**2


excess = np.sum(area * (grad_squared(trial) - j**2 * trial(rr, tt)**2))
square = np.sum(area * j0(j * rr)**2 * grad_squared(ratio))
assert excess > 0 and abs(excess / square - 1) < 1e-5

# Threshold from the full nonlinear equation, without Bessel functions
below = wire_profile(0.98 * Rc, A, B, g)[1]
assert np.max(np.abs(below)) < 1e-9 * P_bulk
radii = np.array([1.01, 1.02]) * Rc
centre = np.array([wire_profile(R, A, B, g)[1][0] for R in radii])
u, y = 1 / radii**2, centre**2
u_zero = u[0] - y[0] * (u[1] - u[0]) / (y[1] - y[0])
Rc_nonlinear = 1 / np.sqrt(u_zero)
assert abs(Rc_nonlinear / Rc - 1) < 1e-3   # linear extrapolation error

# Amplitude near threshold, and the case of negative quartic coefficient
M2, M4, M6 = [np.sum(w * x * j0(j * x)**n) for n in (2, 4, 6)]
assert abs(M2 - j1(j)**2 / 2) < 1e-12
one_mode = np.sqrt((A - g * j**2 / radii[0]**2) * M2 / (B * M4))
assert abs(one_mode / centre[0] - 1) < 0.01   # next order in R - Rc
amp = np.linspace(0.01, 2, 400)
A_red = 0.1
stiff_red = A_red / 0.98**2 - A_red
first_order = (stiff_red * M2 * amp**2 / 2 - M4 * amp**4 / 4
               + M6 * amp**6 / 6)
assert first_order[0] > 0 and first_order.min() < 0

# Transition temperature of the example wire
shift = g * j**2 / (alpha0 * R_wire**2)
cold = wire_profile(R_wire, alpha0 * (shift + 0.1), B, g)[1][0]
warm = wire_profile(R_wire, alpha0 * (shift - 0.1), B, g)[1][0]
assert cold > 1e-3 and abs(warm) < 1e-9
r, P = wire_profile(R_wire, A, B, g)
P_mean = 2 * np.sum(r * P) * (r[1] - r[0]) / R_wire**2


# Depolarization factor N of a mode J0(j r/R) cos(q z), argument q*R,
# for surroundings with the wire's own background permittivity
def depol(s):
    d = j**2 + s**2
    return s**2 / d + 2 * s**2 * j**2 * i0e(s) * k0e(s) / d**2


k = np.linspace(0, 80, 16001)
hankel = j0(np.outer(k, x)) @ (w * x * j0(j * x))
for s in (0.3, 1.0, 4.0):
    direct = simpson(k * hankel**2 * s**2 / (k**2 + s**2), x=k) / M2
    assert abs(direct / depol(s) - 1) < 1e-4

# Neglected effects
kappa = 1 / xi
Rc_soft = brentq(lambda R: j0(kappa * R) - lam * kappa * j1(kappa * R),
                 1e-3 * xi, Rc)
assert abs(disc_eigenvalue(Rc_soft, lam=lam) / kappa**2 - 1) < 1e-4
ka = kappa * cell
lattice = 1 - 2 * (1 - np.cos(ka)) / ka**2
stress = 4 * Q_sum * tau
Rc_stress = brentq(lambda R: A - stress / R - g * j**2 / R**2,
                   0.5 * Rc, 50 * Rc)
stress_shift = stress / (R_wire * alpha0)
eps_b = eps_r * const.epsilon_0
_, low, dia, upp = radial_operator(R_wire)
stiffness = lowest_eigenvalue(g * low, g * dia - A + 3 * B * P**2, g * upp)
assert stiffness > 0                  # polarized state is stable
norm = 2 * np.pi * R_wire**2 * M2


def rms(dipolar):
    def f(s):
        return 1 / (stiffness + g * s**2 / R_wire**2
                    + dipolar * depol(s) / eps_b)
    top = R_wire / xi
    total = (quad(f, 1e-9, 0.3, limit=200)[0]
             + quad(f, 0.3, top, limit=200)[0])
    return np.sqrt(const.k * T * total / (np.pi * R_wire * norm))


rms_dip, rms_screened = rms(1.0), rms(0.0)
net = A - g * j**2 / R_wire**2
s_min = brentq(lambda s: depol(s) / eps_b + g * s**2 / R_wire**2 - net,
               1e-5, 2.0)
half_period = np.pi * R_wire / s_min

nm, uC = 1e9, 100.0
print(f"J0(2.4048) from series = {j0_series(2.4048):.3e}")
print(f"J0(2.4049) from series = {j0_series(2.4049):.3e}")
print(f"first zero j = {j:.6f}")
print(f"disc, no angular dependence: sqrt(eigenvalue) = {disc0:.5f}")
print(f"disc, angular number 1: sqrt(eigenvalue) = {disc1:.5f}")
print(f"identity, left side = {excess:.6f}, right side = {square:.6f}")
print(f"M2 = {M2:.6f}, M4 = {M4:.6f}, M2/M4 = {M2/M4:.4f}")
print(f"T0 = {T0:.0f} K, T = {T:.0f} K, Curie constant = {curie:.2e} K")
print(f"alpha0 = {alpha0:.4e} J m/(C^2 K)")
print(f"A at T = {A:.4e} J m/C^2")
print(f"B = {B:.2e} J m^5/C^4, g = {g:.2e} J m^3/C^2")
print(f"sqrt(g/A) = {xi*nm:.4f} nm")
print(f"critical radius Rc = {Rc*nm:.4f} nm")
print(f"Rc from nonlinear solutions = {Rc_nonlinear*nm:.4f} nm")
print(f"bulk polarization at T = {P_bulk*uC:.3f} uC/cm2")
print(f"R = 1.01 Rc: centre P, numerical = {centre[0]*uC:.4f} uC/cm2")
print(f"R = 1.01 Rc: centre P, one mode = {one_mode*uC:.4f} uC/cm2")
print(f"R = 1.02 Rc: centre P, numerical = {centre[1]*uC:.4f} uC/cm2")
print(f"wire radius = {R_wire*nm:.1f} nm")
print(f"wire: centre P = {P[0]*uC:.3f} uC/cm2")
print(f"wire: mean P = {P_mean*uC:.3f} uC/cm2")
print(f"wire: lowering of transition = {shift:.3f} K")
print(f"wire: transition temperature = {T0-shift:.2f} K")
print(f"wire 0.1 K below transition: centre P = {cold*uC:.3f} uC/cm2")
print(f"bulk P at {T_room:.0f} K = {np.sqrt(A_room/B)*uC:.1f} uC/cm2")
print(f"Rc formula at {T_room:.0f} K = {j*np.sqrt(g/A_room)*nm:.3f} nm")
print(f"lattice spacing = {cell*nm:.2f} nm")
print(f"lattice: loss of gradient stiffness at Rc = {100*lattice:.2f} %")
print(f"extrapolation length = {lam*nm:.2f} nm")
print(f"Rc with extrapolation length = {Rc_soft*nm:.3f} nm")
print(f"surface stress = {tau:.1f} N/m, Q33+Q31 = {Q_sum:.3f} m^4/C^2")
print(f"Rc with surface stress = {Rc_stress*nm:.3f} nm")
print(f"wire: further lowering by stress = {stress_shift:.2f} K")
print(f"background relative permittivity, wire and surroundings = {eps_r:.0f}")
print(f"wire: stiffness of ordered state = {stiffness:.3e} J m/C^2")
print(f"wire: rough rms fluctuation, unscreened = {rms_dip*uC:.3f} uC/cm2")
print(f"  relative to centre P, order of magnitude = {100*rms_dip/P[0]:.1f} %")
print(f"wire: rough rms fluctuation, screened = {rms_screened*uC:.3f} uC/cm2")
print(f"  relative to centre P, order of magnitude = {100*rms_screened/P[0]:.1f} %")
print(f"wire: shortest half-period, fixed radial profile = {half_period*nm:.0f} nm")
print("all good")
```

Output:

```
J0(2.4048) from series = 1.327e-05
J0(2.4049) from series = -3.865e-05
first zero j = 2.404826
disc, no angular dependence: sqrt(eigenvalue) = 2.40482
disc, angular number 1: sqrt(eigenvalue) = 3.83170
identity, left side = 1.062342, right side = 1.062342
M2 = 0.134757, M4 = 0.076210, M2/M4 = 1.7682
T0 = 900 K, T = 880 K, Curie constant = 1.50e+05 K
alpha0 = 7.5294e+05 J m/(C^2 K)
A at T = 1.5059e+07 J m/C^2
B = 2.00e+09 J m^5/C^4, g = 4.00e-11 J m^3/C^2
sqrt(g/A) = 1.6298 nm
critical radius Rc = 3.9194 nm
Rc from nonlinear solutions = 3.9191 nm
bulk polarization at T = 8.677 uC/cm2
R = 1.01 Rc: centre P, numerical = 1.6167 uC/cm2
R = 1.01 Rc: centre P, one mode = 1.6197 uC/cm2
R = 1.02 Rc: centre P, numerical = 2.2652 uC/cm2
wire radius = 8.0 nm
wire: centre P = 8.546 uC/cm2
wire: mean P = 5.361 uC/cm2
wire: lowering of transition = 4.801 K
wire: transition temperature = 895.20 K
wire 0.1 K below transition: centre P = 0.814 uC/cm2
bulk P at 300 K = 47.5 uC/cm2
Rc formula at 300 K = 0.716 nm
lattice spacing = 0.50 nm
lattice: loss of gradient stiffness at Rc = 0.78 %
extrapolation length = 0.50 nm
Rc with extrapolation length = 3.399 nm
surface stress = 1.0 N/m, Q33+Q31 = 0.010 m^4/C^2
Rc with surface stress = 5.466 nm
wire: further lowering by stress = 6.64 K
background relative permittivity, wire and surroundings = 30
wire: stiffness of ordered state = 1.831e+07 J m/C^2
wire: rough rms fluctuation, unscreened = 0.855 uC/cm2
  relative to centre P, order of magnitude = 10.0 %
wire: rough rms fluctuation, screened = 4.408 uC/cm2
  relative to centre P, order of magnitude = 51.6 %
wire: shortest half-period, fixed radial profile = 511 nm
all good
```
